# Energy of a Charged Slab with Uniform Background and Growing Vacuum: test program

```python
"""
Result under test: a thin sheet of charge sigma per area, repeated with period L
and neutralised by a uniform background, has energy sigma^2 L/(24 eps0) per area
when the potential is periodic.  Also tested: corrections for a finite profile,
a conducting slab of thickness d, a neutral slab's inner potential, lateral
point-charge structure, and leakage of electrons into the vacuum.
Numerical tests use eps0 = 1 unless a comment says otherwise; lengths are in
angstrom and energies of the worked example in eV.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded, toeplitz
from scipy.optimize import brentq
from scipy.special import erf, erfc

# ---------- thin sheet: Poisson's equation solved symbolically ----------
s, L, eps = sp.symbols("sigma L epsilon", positive=True)
z, y, c, E0 = sp.symbols("z y c E0", real=True)
field = c + sp.integrate(-s / (L * eps), (y, 0, z))
potential = -sp.integrate(field.subs(z, y), (y, 0, z))
c_periodic = sp.solve(potential.subs(z, L), c)[0]
field = field.subs(c, c_periodic)
potential = potential.subs(c, c_periodic)
potential = potential - sp.integrate(potential, (z, 0, L)) / L
energy = sp.integrate(eps * field**2 / 2, (z, 0, L))
assert sp.simplify(energy - s**2 * L / (24 * eps)) == 0
assert sp.simplify(potential.subs(z, 0) - s * L / (12 * eps)) == 0
assert sp.simplify(potential.subs(z, L / 2) + s * L / (24 * eps)) == 0
assert sp.simplify(sp.diff(energy, s) - potential.subs(z, 0)) == 0
biased = sp.integrate(eps * (field + E0)**2 / 2, (z, 0, L))
assert sp.simplify(biased - energy - eps * E0**2 * L / 2) == 0


# ---------- plane-wave energy of Gaussian layers (charge, centre, width) ----------
def fourier_energy(layers, period, terms=4000):
    G = 2 * np.pi * np.arange(1, terms + 1) / period
    rho = sum(q * np.exp(-1j * G * m - (G * w)**2 / 2) for q, m, w in layers)
    return np.sum(np.abs(rho)**2 / G**2) / period


for period in (15.0, 60.0):
    numeric = fourier_energy([(1.0, 0.0, 0.0)], period, 200000)
    # the truncated tail of the sum is about 3e-6 of the total
    assert abs(numeric / (period / 24) - 1) < 1e-5


def mean_distance(m, w):
    """Mean of |x| for a normal distribution of centre m and width w."""
    return (w * np.sqrt(2 / np.pi) * np.exp(-m**2 / (2 * w**2))
            + m * erf(m / (w * np.sqrt(2))))


def profile_energy(layers, period):
    total = sum(q for q, m, w in layers)
    dipole = sum(q * m for q, m, w in layers)
    second = sum(q * (m**2 + w**2) for q, m, w in layers)
    pair = sum(q1 * q2 * mean_distance(m1 - m2, np.hypot(w1, w2))
               for q1, m1, w1 in layers for q2, m2, w2 in layers)
    return (total**2 * period / 24 - pair / 4
            + (total * second - dipole**2) / (2 * period))


test_layers = [(1.3, -1.5, 0.6), (-0.7, 1.1, 0.9), (0.8, 2.0, 0.5)]
for period in (20.0, 35.0):
    assert abs(fourier_energy(test_layers, period)
               - profile_energy(test_layers, period)) < 1e-8

# ---------- cross term of added charge with a neutral slab ----------
neutral = [(2.0, 0.0, 0.5), (-2.0, 0.0, 1.2)]
added = [(0.6, 0.0, 0.4)]


def neutral_potential(x):
    return -0.5 * sum(q * mean_distance(x - m, w) for q, m, w in neutral)


potential_area = 2 * quad(neutral_potential, 0, 12)[0]


def cross_energy(period):
    return (fourier_energy(neutral + added, period)
            - fourier_energy(neutral, period) - fourier_energy(added, period))


change = cross_energy(40.0) - cross_energy(20.0)
assert abs(change + 0.6 * potential_area * (1 / 40 - 1 / 20)) < 1e-7

# ---------- rough parameters for a Ru(0001)-like slab ----------
# The inner potential is an assumption: superposed free atoms give about 34 V,
# which would move the raw-energy minimum from about 62 to 71 angstrom.
lattice = 2.7          # in-plane lattice constant, angstrom
spacing = 2.1          # layer spacing, angstrom
layers_count = 5
repeat = 4
work_function = 5.0    # eV
inner_potential = 25.0  # assumed mean inner potential, V
side = repeat * lattice
area = side**2 * np.sqrt(3) / 2
thickness = layers_count * spacing
density = 1 / area     # added electrons per square angstrom
coulomb = const.e / const.epsilon_0 * 1e10   # e^2/eps0 in eV angstrom
hbar2_over_m = const.hbar**2 / const.m_e / const.e * 1e20  # eV angstrom^2


# ---------- conducting slab: minimise over charges on many sheets ----------
def kernel(distance, period, terms=20000):
    G = 2 * np.pi * np.arange(1, terms + 1) / period
    return np.cos(np.outer(distance, G)) @ (2 / (period * G**2))


def relaxed_slab(period, d, sheets=41):
    x = np.linspace(-d / 2, d / 2, sheets)
    K = toeplitz(kernel(x - x[0], period))
    charge = np.linalg.solve(K, np.ones(sheets))
    charge /= charge.sum()
    return 0.5 * charge @ K @ charge, x, charge


def metal_length(period, d):
    """Conducting-slab energy divided by sigma^2/(24 eps0)."""
    return (period - d)**3 / period**2


def metal_slope(period, d):
    """Slope of the conducting-slab energy relative to the thin sheet."""
    return 1 - 3 * (d / period)**2 + 2 * (d / period)**3


test_L = 30.0
gap = test_L - thickness
slab_energy, sheet_x, sheet_q = relaxed_slab(test_L, thickness)
# finite sheet spacing leaves a relative error of about 1e-4
assert abs(slab_energy / (metal_length(test_L, thickness) / 24) - 1) < 5e-4
slope = (relaxed_slab(31.0, thickness)[0] - relaxed_slab(29.0, thickness)[0]) / 2
assert abs(24 * slope / metal_slope(test_L, thickness) - 1) < 2e-3


def slab_potential(x):
    return kernel(x - sheet_x, test_L) @ sheet_q


face = thickness / 2
v0, v1, v2 = [slab_potential(face + step) for step in (0.0, 1.0, 2.0)]
assert abs((v0 - slab_potential(test_L / 2)) / (gap**2 / (8 * test_L)) - 1) < 1e-3
assert abs((3 * v0 - 4 * v1 + v2) / 2 / (gap / (2 * test_L)) - 1) < 1e-3


# ---------- lateral point-charge lattice by Ewald sum (4 pi eps0 = 1) ----------
def ewald_energy(height, split=0.2):
    cell = np.array([[side, 0, 0], [side / 2, side * np.sqrt(3) / 2, 0],
                     [0, 0, height]])
    volume = np.linalg.det(cell)
    recip = 2 * np.pi * np.linalg.inv(cell).T

    def lengths(basis, nxy, nz):
        a = np.arange(-nxy, nxy + 1)
        b = np.arange(-nz, nz + 1)
        n = np.array(np.meshgrid(a, a, b, indexing="ij")).reshape(3, -1).T
        r = np.linalg.norm(n @ basis, axis=1)
        return r[r > 1e-9]

    R = lengths(cell, 6, 6)
    G = lengths(recip, 7, 20)
    return 0.5 * (np.sum(erfc(split * R) / R)
                  + 4 * np.pi / volume * np.sum(np.exp(-(G / (2 * split))**2) / G**2)
                  - 2 * split / np.sqrt(np.pi) - np.pi / (split**2 * volume))


ewald_slope = (ewald_energy(40.0) - ewald_energy(30.0)) / 10
linear_slope = np.pi / (6 * area)
assert abs(ewald_slope / linear_slope - 1) < 1e-6
G_lateral = 4 * np.pi / (np.sqrt(3) * side)


def corrugation(distance):
    """Interaction of lateral structure with all its images, 4 pi eps0 = 1."""
    return 12 * np.pi / (area * G_lateral) / np.expm1(G_lateral * distance)


excess = ewald_energy(10.0) - ewald_energy(40.0) + 30 * linear_slope
# only the first shell of lateral wave vectors is kept in the formula
assert abs(excess / corrugation(10.0) - 1) < 0.02


# ---------- electron leakage from the negative conducting slab ----------
def drop(period):
    return coulomb * density * (period - thickness)**2 / (8 * period)


def zero_point(period):
    return 0.5 * np.sqrt(hbar2_over_m * coulomb * density / period)


onset = brentq(lambda p: drop(p) - zero_point(p) - work_function, 20, 150)
points = 1500
step = (onset - thickness) / (points + 1)
bands = np.ones((3, points))
bands[1] = -2
source = np.full(points, coulomb * density / onset * step**2)
well = solve_banded((1, 1), bands, source)
level = eigh_tridiagonal(hbar2_over_m / step**2 + well,
                         np.full(points - 1, -hbar2_over_m / (2 * step**2)),
                         select="i", select_range=(0, 0))[0][0]
assert abs(level + work_function) < 0.01

# ---------- worked example ----------
sheet_slope = coulomb * density / 24   # eV per angstrom for one added electron


def raw_slope(period):
    return (sheet_slope * metal_slope(period, thickness)
            - inner_potential * thickness / period**2)


raw_minimum = brentq(raw_slope, 30, 200)


def raw_energy(period):
    return (sheet_slope * metal_length(period, thickness)
            + inner_potential * thickness / period)


assert raw_energy(raw_minimum) < min(raw_energy(raw_minimum - 5),
                                     raw_energy(raw_minimum + 5))

print("Rough inputs, Ru(0001)-like slab, one added electron")
print(f"in-plane lattice constant: {lattice:.1f} angstrom")
print(f"layer spacing: {spacing:.1f} angstrom; layers: {layers_count}")
print(f"lateral cell: {repeat} x {repeat}")
print(f"work function: {work_function:.1f} eV")
print(f"assumed mean inner potential: {inner_potential:.0f} V")
print("Derived quantities")
print(f"cell area: {area:.2f} angstrom^2")
print(f"slab thickness d: {thickness:.1f} angstrom")
print(f"charge density magnitude: {density * const.e * 1e22:.2f} uC/cm2")
print(f"e^2/eps0: {coulomb:.3f} eV angstrom")
print(f"thin-sheet slope per cell: {sheet_slope:.5f} eV/angstrom")
print(f"thin-sheet slope per cell: {10 * sheet_slope:.4f} eV/nm")
print("Energies per cell (eV) and drop from face to mid-vacuum (V)")
print("L/angstrom  thin sheet  metal slab  inner term  drop  slope ratio")
for period in (20.0, 30.0, 40.0, 60.0):
    print(f"{period:6.0f} {sheet_slope * period:12.3f}"
          f" {sheet_slope * metal_length(period, thickness):11.3f}"
          f" {inner_potential * thickness / period:11.3f}"
          f" {drop(period):8.3f} {metal_slope(period, thickness):8.3f}")
face_field = coulomb * density * gap / (2 * test_L)
print(f"Sizes at L = {test_L:.0f} angstrom")
print(f"vacuum gap: {gap:.1f} angstrom")
print(f"field at slab face: {100 * face_field:.1f} MV/cm")
thicker = sheet_slope * metal_length(test_L, thickness + 1)
print(f"metal-slab energy if d is 1 angstrom larger: {thicker:.3f} eV")
lateral = coulomb / (4 * np.pi) * corrugation(gap)
# upper estimate: each face of the conducting slab carries half the charge or less
print(f"lateral corrugation across the gap, full charge on each side: {lateral:.1e} eV")
metal_part = sheet_slope * metal_slope(test_L, thickness)
inner_part = -inner_potential * thickness / test_L**2
print(f"metal-slab slope: {metal_part:.4f} eV/angstrom")
print(f"inner-term slope: {inner_part:.4f} eV/angstrom")
print("Limits for the negative slab")
print(f"leakage onset L: {onset:.1f} angstrom = {onset / 10:.2f} nm")
print(f"drop at onset: {drop(onset):.3f} V")
print(f"zero-point energy at onset: {zero_point(onset):.3f} eV")
print(f"lowest vacuum level at onset, from face: {level:.3f} eV")
print(f"L of raw-energy minimum, leakage ignored: {raw_minimum:.1f} angstrom")
print("Checks")
print(f"Ewald slope / thin-sheet slope: {ewald_slope / linear_slope:.8f}")
ratio = slab_energy / (metal_length(test_L, thickness) / 24)
print(f"relaxed-sheet energy / metal-slab formula: {ratio:.6f}")
print("all assertions hold")
```

Printed output:

```
Rough inputs, Ru(0001)-like slab, one added electron
in-plane lattice constant: 2.7 angstrom
layer spacing: 2.1 angstrom; layers: 5
lateral cell: 4 x 4
work function: 5.0 eV
assumed mean inner potential: 25 V
Derived quantities
cell area: 101.01 angstrom^2
slab thickness d: 10.5 angstrom
charge density magnitude: 15.86 uC/cm2
e^2/eps0: 180.951 eV angstrom
thin-sheet slope per cell: 0.07464 eV/angstrom
thin-sheet slope per cell: 0.7464 eV/nm
Energies per cell (eV) and drop from face to mid-vacuum (V)
L/angstrom  thin sheet  metal slab  inner term  drop  slope ratio
    20        1.493       0.160      13.125    1.010    0.463
    30        2.239       0.615       8.750    2.838    0.718
    40        2.986       1.198       6.562    4.872    0.829
    60        4.478       2.515       4.375    9.144    0.919
Sizes at L = 30 angstrom
vacuum gap: 19.5 angstrom
field at slab face: 58.2 MV/cm
metal-slab energy if d is 1 angstrom larger: 0.525 eV
lateral corrugation across the gap, full charge on each side: 1.6e-05 eV
metal-slab slope: 0.0536 eV/angstrom
inner-term slope: -0.2917 eV/angstrom
Limits for the negative slab
leakage onset L: 42.0 angstrom = 4.20 nm
drop at onset: 5.285 V
zero-point energy at onset: 0.285 eV
lowest vacuum level at onset, from face: -5.000 eV
L of raw-energy minimum, leakage ignored: 61.7 angstrom
Checks
Ewald slope / thin-sheet slope: 0.99999998
relaxed-sheet energy / metal-slab formula: 1.000073
all assertions hold
```
